# Interband Tunnelling in a Uniform Field from a Two-Band Dispersion

**Result.** A uniform field of magnitude $F$ acts on a direct-gap semiconductor with gap $E_g$. In the two-band model below, an electron with no wave vector transverse to the field crosses from the valence to the conduction band with probability

$$T=e^{-S},\qquad S=\frac{\pi\,m_r^{1/2}E_g^{3/2}}{2\hbar qF},\qquad \frac1{m_r}=\frac1{m_c}+\frac1{m_v}.$$

Here $q>0$ is the elementary charge, and $m_c$ and $m_v$ are the positive band-edge masses of the conduction and light-hole bands. $S$ is the exponent of a probability, twice that of an amplitude. The tunnelling is coherent and elastic. A current would also require the supply of electrons, the occupation of final states and a sum over transverse wave vectors.

## 1. Simplest case: parabolic decay from each edge

Let $x$ run along the motion of the tunnelling electron, so that the field points along $-x$ and the electron's potential energy is $-qFx$. Set the total energy to zero and measure the band energy $E$ from the local midgap. Then $E-qFx=0$, or

$$E=qFx,\qquad dx=\frac{dE}{qF}.$$

The electron leaves the valence edge, $E=-E_g/2$, and reaches the conduction edge, $E=+E_g/2$. The path length is therefore $L=E_g/(qF)$. In between, the wave vector is imaginary, $k=i\kappa$. The amplitude falls as $\exp(-\int\kappa\,dx)$, and the probability exponent is

$$S=2\int\kappa\,dx=\frac{2}{qF}\int_{-E_g/2}^{E_g/2}\kappa(E)\,dE .$$

As a first guess, give both bands the mass $2m_r$ and let each decay parabolically up to midgap. At an energy $d$ inside the gap from the nearer edge, $\hbar^2\kappa^2/(4m_r)=d$, so $\hbar\kappa=2\sqrt{m_rd}$. The two halves contribute equally:

$$S_{\rm par}=\frac{4}{qF}\int_0^{E_g/2}\frac{2\sqrt{m_rd}}{\hbar}\,dd
=\frac{8\sqrt{m_r}}{\hbar qF}\,\frac23\left(\frac{E_g}{2}\right)^{3/2}
=\frac{4\sqrt2}{3}\,\frac{m_r^{1/2}E_g^{3/2}}{\hbar qF}.$$

The powers are already visible. The path length supplies one factor $E_g$, and the typical decay constant supplies $\sqrt{m_rE_g}$. The coefficient is not reliable, because $\kappa(E)$ has a kink at midgap, where two unrelated curves have been joined. One dispersion must connect the two bands.

## 2. Two coupled bands

Take two states at the band edges, coupled in proportion to $k$:

$$H(k)=\frac{E_g}{2}\sigma_z+\hbar vk\,\sigma_x .$$

The Pauli matrices anticommute and square to one, so the cross terms in $H^2$ cancel and

$$E^2=\frac{E_g^2}{4}+\hbar^2v^2k^2 .$$

The interband velocity $v$ is fixed by the masses. At small $k$,

$$E\simeq\pm\left(\frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}\right).$$

Comparison with $\hbar^2k^2/(2m)$ gives $m_c=m_v=E_g/(2v^2)$. The reduced mass is half of this:

$$m_r=\frac{E_g}{4v^2},\qquad v=\frac12\sqrt{\frac{E_g}{m_r}} .$$

Inside the gap, $k^2=-\kappa^2$ and

$$\hbar v\kappa=\sqrt{\frac{E_g^2}{4}-E^2}.$$

**Limit: close to an edge.** Let $\varepsilon=E+E_g/2$ be the energy above the valence edge. Then $E_g^2/4-E^2=\varepsilon(E_g-\varepsilon)$, and with $1/v^2=4m_r/E_g$,

$$\hbar^2\kappa^2=4m_r\,\varepsilon\left(1-\frac{\varepsilon}{E_g}\right).$$

For $\varepsilon\ll E_g$ this is the parabolic law of section 1, and the same holds near the conduction edge by symmetry. At midgap the bracket equals $1/2$, so $\kappa$ is smaller than the parabolic value by $\sqrt2$. There it has a smooth maximum, $\kappa_{\max}=E_g/(2\hbar v)$.

## 3. The exponent in the field

Insert this decay constant into the general expression for $S$:

$$S=\frac{2}{\hbar vqF}\int_{-E_g/2}^{E_g/2}\sqrt{\frac{E_g^2}{4}-E^2}\;dE .$$

The integral is the area of a half disc of radius $E_g/2$, which is $\frac12\pi(E_g/2)^2=\pi E_g^2/8$. Hence

$$S=\frac{\pi E_g^2}{4\hbar vqF}.$$

Now substitute $1/v=2\sqrt{m_r/E_g}$:

$$S=\frac{\pi E_g^2}{4\hbar qF}\,2\sqrt{\frac{m_r}{E_g}}
=\frac{\pi m_r^{1/2}E_g^{3/2}}{2\hbar qF}.$$

The coefficient is $\pi/2\simeq1.571$, against $4\sqrt2/3\simeq1.886$ for the parabolic guess. At equal gap, reduced mass and field, the parabolic exponent is too large by a factor $8\sqrt2/(3\pi)=1.200$.

**What is held fixed.** The power $3/2$ applies when $E_g$ changes at fixed $m_r$. If instead a family of materials shares the same $v$, then $m_r=E_g/(4v^2)$ falls with the gap, and the form with $v$ shows that $S\propto E_g^2$. Narrowing the gap then shortens the path and also lightens the carriers. Numerical integration, with $\kappa$ taken from matrix eigenvalues, gave powers of 1.5000 for $E_g$ at fixed $m_r$, 0.5000 for $m_r$ at fixed $E_g$, and 2.0000 for $E_g$ at fixed $v$.

**Limit: vanishing gap.** At fixed $v$, $S\to0$ and $T\to1$ as $E_g\to0$. Without a gap, $H=\hbar vk\sigma_x$ conserves $\sigma_x$, and the field carries the electron through $k=0$ along a straight branch. This is the correct limit, although a semiclassical estimate would normally be trusted only for $S\gg1$. The next section explains why it survives.

## 4. The same problem as a sweep in time

In the $k$ representation $x=i\,\partial/\partial k$, so the Schrödinger equation with potential energy $-qFx$ is

$$i\hbar\left(\frac{\partial}{\partial t}+\frac{qF}{\hbar}\frac{\partial}{\partial k}\right)\psi=H(k)\psi .$$

The bracket is the time derivative along $k=qFt/\hbar$. The electron is thus a two-level system swept through an avoided crossing. Use the eigenstates of $\sigma_x$ as basis, with amplitudes $a$ and $b$, and the scaled time $s=E_gt/(2\hbar)$:

$$i a'=\beta s\,a+b,\qquad i b'=a-\beta s\,b,\qquad \beta=\frac{4\hbar vqF}{E_g^2}.$$

At $s\to-\infty$ state $a$ has energy $\beta s<0$ and belongs to the valence band. At $s\to+\infty$ the same state belongs to the conduction band. Remaining in $a$ therefore means crossing the gap.

Start in $a$. At large $|s|$, $a$ varies mainly as $e^{-i\beta s^2/2}$, and the small $b$ that it drives has the same phase, so $ib'\simeq\beta s\,b$. The second equation then gives $b\simeq a/(2\beta s)$, and the first becomes

$$ia'\simeq\left(\beta s+\frac{1}{2\beta s}\right)a,\qquad a\simeq C\,e^{-i\beta s^2/2}\,s^{-i/(2\beta)} .$$

To connect the two ends, eliminate $b=ia'-\beta s\,a$. The result is

$$a''+(\beta^2s^2+1+i\beta)\,a=0 .$$

Its coefficients are regular at every finite $s$, so $a$ can be continued along a large semicircle $s=|s|e^{i\varphi}$ in the upper half plane, from $\varphi=\pi$ to $\varphi=0$. There $|e^{-i\beta s^2/2}|=e^{\beta|s|^2\sin(2\varphi)/2}$. In the first half of the path, $\pi/2<\varphi<\pi$, this is the decaying solution, which fixes it uniquely. In the second half, $0<\varphi<\pi/2$, it is the growing one, whose coefficient $C$ is not altered by any admixture of the other. The admixture describes state $b$ on the real axis, and its contribution to $a$ vanishes as $1/s$.

The power has modulus

$$\left|s^{-i/(2\beta)}\right|=\left|e^{-i(\ln|s|+i\varphi)/(2\beta)}\right|=e^{\varphi/(2\beta)} .$$

From $\varphi=\pi$ to $\varphi=0$, $|a|$ is multiplied by $e^{-\pi/(2\beta)}$. Squaring,

$$T=e^{-\pi/\beta}=\exp\left(-\frac{\pi E_g^2}{4\hbar vqF}\right)=e^{-S}.$$

Within this linear two-band model the exponent and the unit prefactor hold at any $S$. In a real crystal the model fails once states far from the band edges matter.

## 5. Unequal masses

Real electron and light-hole masses differ. Add a common term $ak^2$ to both diagonal elements of $H$. The band-edge expansions become

$$\frac{\hbar^2}{2m_c}=\frac{\hbar^2v^2}{E_g}+a,\qquad
\frac{\hbar^2}{2m_v}=\frac{\hbar^2v^2}{E_g}-a .$$

Their sum gives $\hbar^2/(2m_r)=2\hbar^2v^2/E_g$, so $v^2=E_g/(4m_r)$ as before. Their difference gives $a=\frac{\hbar^2}{4}(1/m_c-1/m_v)$. With $k=i\kappa$, parametrize the curve in the gap by an angle:

$$\kappa=\frac{E_g}{2\hbar v}\sin\theta,\qquad
E=\frac{E_g}{2}\cos\theta-\frac{aE_g^2}{4\hbar^2v^2}\sin^2\theta ,\qquad 0\le\theta\le\pi .$$

Differentiate, and use $aE_g/(\hbar^2v^2)=4m_ra/\hbar^2$:

$$\frac{dE}{d\theta}=-\frac{E_g}{2}\sin\theta\,(1+\rho\cos\theta),\qquad
\rho=m_r\left(\frac1{m_c}-\frac1{m_v}\right)=\frac{m_v-m_c}{m_v+m_c}.$$

Since $|\rho|<1$ for positive masses, $E$ changes monotonically and each energy in the gap has one $\kappa$ on this curve. Therefore

$$\int\kappa\,dE=\frac{E_g^2}{4\hbar v}\int_0^\pi\sin^2\theta\,(1+\rho\cos\theta)\,d\theta
=\frac{\pi E_g^2}{8\hbar v}.$$

The $\rho$ term integrates to zero because $\int\sin^2\theta\cos\theta\,d\theta=\frac13\sin^3\theta$ vanishes at both ends. The asymmetry shifts the point of fastest decay away from midgap but leaves $S$ unchanged at fixed $m_r$.

**Limit: one heavy band.** For $m_v\gg m_c$, $m_r\to m_c$, so the lighter carrier sets the exponent. A strongly asymmetric test with masses $0.03\,m_0$ and $0.30\,m_0$ ($m_0$ is the free-electron mass), a gap of 0.75 eV and a field of 0.5 MV/cm gave $S=12.2076$ both by integration and from the formula. This tests the identity and does not represent a real heavy band. For such masses the $ak^2$ term turns the valence band upward only 8 meV below its edge, and the band re-enters the gap at real $k\approx0.5$ nm$^{-1}$. For the InGaAs masses of section 7 the re-entry occurs only at $k\approx8.5$ nm$^{-1}$, about 80% of the way to the zone boundary at X and far outside the range of the model.

## 6. Transverse wave vector

In an isotropic four-component version, $H$ has a gap term $(E_g/2)\beta_0$ and velocity terms $\hbar v(\alpha_xk+\alpha_yk_t)$. Its three matrices anticommute and square to one, so

$$E^2=\frac{E_g^2}{4}+\hbar^2v^2(k^2+k_t^2).$$

A conserved $k_t$ enlarges the squared radius of the half disc from $E_g^2/4$ to $E_g^2/4+\hbar^2v^2k_t^2$. Hence

$$S(k_t)=S+\frac{\pi\hbar vk_t^2}{qF}.$$

For $k_t=0$ the earlier result returns. For $E_g=0$ but $k_t\neq0$ a barrier remains, since transverse motion acts as a gap. The same formula estimates the effect of a thin film, with $k_t=\pi/w$ for thickness $w$. This is an upper estimate. The coupled components cannot all vanish at a wall, and even a barrier of infinite gap gives the condition $\tan(k_tw)=-2\hbar vk_t/E_g$, whose lowest root lies below $\pi/w$.

## 7. An InGaAs channel

Consider the drain end of an In$_{0.53}$Ga$_{0.47}$As channel, 30 nm thick, near room temperature. Rough typical parameters are $E_g=0.75$ eV, $m_c=0.042\,m_0$ and $m_v=0.052\,m_0$. The chosen field along the channel is 0.5 MV/cm, or 0.05 V/nm. Then

$$m_r=\frac{0.042\times0.052}{0.042+0.052}\,m_0=0.0232\,m_0,$$

which gives $v=1.19\times10^6$ m/s and $\hbar v=0.784$ eV nm. The path length is $0.75/0.05=15$ nm, and $\kappa_{\max}=0.75/(2\times0.784)=0.478$ nm$^{-1}$. The exponent is

$$S=\frac{\pi(0.75)^2}{4\times0.7842\times0.05}=11.27,\qquad T=1.3\times10^{-5}.$$

Equivalently, $S=F_0/F$ with $F_0=5.63$ MV/cm. Doubling the field to 1 MV/cm halves $S$ to 5.63 and raises $T$ to $3.6\times10^{-3}$, a factor of about 280. The parabolic guess at 0.5 MV/cm would give $S=13.53$.

Direct integration of the sweep equations gave $1.281\times10^{-5}$ at 0.5 MV/cm, against $1.278\times10^{-5}$ from the formula, a relative difference of 0.2%. At 1 MV/cm the two agree to 0.03%. At 0.5 MV/cm the difference comes from the finite range of the sweep and disappears at this precision when the range is made ten times longer.

## 8. What the model leaves out

Each correction below is taken separately from $S=11.27$ at a nominal 0.5 MV/cm.

**Split-off band.** A third band lies at $-D$ below the valence edge, with $D=0.33$ eV (rough). The conduction state couples to the light-hole state with strength $\sqrt{2/3}\,Pk$ and to the split-off state with $\sqrt{1/3}\,Pk$. Eliminating the two valence amplitudes gives

$$\varepsilon-E_g=P^2k^2\left[\frac{2}{3\varepsilon}+\frac{1}{3(\varepsilon+D)}\right],\qquad
\kappa^2=\frac{\varepsilon(E_g-\varepsilon)(\varepsilon+D)}{P^2(\varepsilon+2D/3)} .$$

With $P$ chosen to keep $m_r$ fixed, integration gives $S=10.95$, a change of $-0.32$. Thus $m_r$ no longer determines $S$ alone, but the error of the two-band form is about 3% of $S$ here.

**Nonuniform field.** Ionized drain donors of density $N=10^{18}$ cm$^{-3}$, with relative permittivity 13.9 (both rough), give a gradient of magnitude $g=qN/\epsilon$, where $\epsilon$ is the permittivity. Since $dE=qF\,dx$, $F\,dF=\pm(g/q)\,dE$, and

$$F(E)^2=F(0)^2\pm\frac{2gE}{q} .$$

With 0.5 MV/cm kept at midgap, the fields at the turning points are 0.39 and 0.59 MV/cm. In the expansion of $1/F$ the term linear in $E$ cancels between the halves of the gap, while the quadratic term is positive. The change in $S$ is therefore modest, $+0.17$. This profile is one-dimensional. Its depletion length from midgap, 38 nm, exceeds the 30 nm thickness, so in a real film the gate and surroundings will modify the gradient.

**Temperature.** With a rough gap shrinkage of 0.35 meV/K, heating by 100 K lowers the gap to 0.715 eV. At fixed $v$, $S$ scales as $(0.715/0.75)^2$ and falls to 10.24. The probability rises by a factor of 2.8; at fixed $m_r$ the factor would be 2.2.

**Film thickness.** The estimate of section 6 adds 0.54 to $S$ for the 30 nm channel and multiplies $T$ by 0.58. For an 8 nm film at the same field it adds 7.60 and multiplies $T$ by $5\times10^{-4}$. The bulk formula is then no longer usable with the bulk gap, since $k_t=\pi/w$ corresponds to a gap of about 0.97 eV. With the infinite-barrier condition of section 6 the additions fall to 0.47 at 30 nm and 5.0 at 8 nm, where the gap becomes 0.90 eV. Even these figures overstate the effect in a real unstrained film, because the model confines only the light hole. There the top valence subband is heavy along the confinement axis, is pushed down only slightly, and couples to the conduction band for motion in the plane. An eight-band hard-wall estimate for 8 nm, not derived here, gives a gap of 0.84 to 0.85 eV and adds 3.5 to 3.9 to $S$, depending on how the remote bands are parametrized. This is roughly half the $k_t=\pi/w$ value.

**Transverse motion and filling.** A transverse wave vector of 0.142 nm$^{-1}$, or 16 meV of transverse energy in each band of the symmetric model (about 18 meV for an electron of mass $0.042\,m_0$), adds one to $S$ in the two-band model; with eight bands the addition depends on spin, about 1.0 and 0.7. Direct tunnelling thus favours small transverse momentum. At the stated doping and zero temperature, drain states are filled up to 72 meV above the conduction edge in the symmetric model with mass $2m_r$, or about 80 meV with $m_c=0.042\,m_0$. Elastic transitions into them are blocked without changing $S$. In the depletion profile above this affects only paths with a midgap field below about 0.34 MV/cm; the electron of the example reaches the neutral drain about 0.6 eV above the conduction edge.

**Traps and avalanche.** In the symmetric model a midgap trap divides the half disc into two equal areas, so one leg has exponent 5.63 and probability $3.6\times10^{-3}$. With the unequal masses of section 7 the legs are 5.76 and 5.51. A trap-assisted current also depends on trap density and capture, but each leg is far more transparent than the whole gap. Avalanche is a separate competitor: a rough long-sample breakdown field is 0.2 MV/cm, where $S=28.2$. The example's field lies above this value, so it makes sense only in a short high-field region, and even there impact ionization has to be assessed separately.

**Relation to a real device.** The gap and masses are typical of this alloy, and a field of 0.5 MV/cm is high but plausible close to a drain junction. Of the effects estimated above at this field, confinement in a much thinner film and midgap traps change the exponent most; for the 30 nm channel itself, heating by 100 K matters more than confinement. In an 8 nm film the first raises the exponent from about 11 to between 16 and 19 in the two-band estimates, or to about 15 when the heavy-hole subband is included. The second replaces it by two steps of about 5.6. The value $T=1.3\times10^{-5}$ is therefore the two-band estimate for direct tunnelling in a thick, trap-free channel (eight bands with the same masses give about $1.6\times10^{-5}$) and does not predict a measured leakage current.

## Table of computed values

```
Gap (rough input): 0.75 eV
Electron mass (rough input): 0.042 m0
Light-hole mass (rough input): 0.052 m0
Field (input): 0.50 MV/cm
Reduced mass: 0.02323 m0
Symmetric band-edge mass from curvature: 0.04647 m0
hbar*v: 0.7842 eV nm
Interband velocity v: 1.1914e+06 m/s
Largest decay constant: 0.4782 1/nm
Tunnel path length: 15.00 nm
Characteristic field S*F: 5.6338 MV/cm
Exponent S, formula: 11.2675
Exponent S, matrix and quadrature: 11.2675
Probability exp(-S): 1.2782e-05
F = 0.5 MV/cm: S = 11.2675, exp(-S) = 1.2782e-05, sweep = 1.2809e-05
F = 1.0 MV/cm: S = 5.6338, exp(-S) = 3.5751e-03, sweep = 3.5763e-03
F = 2.0 MV/cm: S = 2.8169, exp(-S) = 5.9792e-02, sweep = 5.9799e-02
Power of gap at fixed reduced mass: 1.5000
Power of reduced mass at fixed gap: 0.5000
Power of gap at fixed v: 2.0000
S with unequal input masses: 11.2675
S for masses 0.03 and 0.30 m0: 12.2076
Formula for that reduced mass: 12.2076
S with parabolic decay from both edges: 13.5258
Parabolic S / two-band S: 1.2004
Split-off energy (rough input): 0.33 eV
Three-band electron, light-hole masses: 0.0405, 0.0545 m0
S with split-off band: 10.9491 (change -0.3184)
Drain doping (rough input): 1.0e+18 cm^-3
Relative permittivity (rough input): 13.9
Field at the two turning points: 0.390, 0.590 MV/cm
S with nonuniform field: 11.4384 (change +0.1709)
Gap shrinkage rate (rough input): 0.35 meV/K
Gap after heating by 100 K: 0.715 eV
S after heating, fixed v: 10.2404 (change -1.0271)
Film 30 nm: gap 0.768 eV, S change +0.5403, probability factor 5.826e-01
Film 8 nm: gap 0.970 eV, S change +7.5983, probability factor 5.013e-04
Transverse wave vector adding 1 to S: 0.1425 1/nm
Transverse energy at that wave vector: 16.29 meV
Drain Fermi energy above band edge (0 K): 71.6 meV
Exponent of one leg to a midgap trap: 5.6338
Probability of that one leg: 3.5751e-03
Long-sample avalanche field (rough input): 0.20 MV/cm
S at that avalanche field: 28.169
```
